# Thermal occupation of an optical phonon and its emission-to-absorption ratio: test program

```python
"""
Result under test: an optical phonon of energy E_ph = 92 meV at T = 300 K has
mean occupation N = 1/(exp(x)-1) = 0.029, x = E_ph/(kB T), and the ratio of
the emission factor N+1 to the absorption factor N is exp(x), about 35.
This ratio is not the ratio of total rates: in equilibrium those are equal.
Symbols: k, k' = initial and final electron wavenumber; S = final-state factor
for polar coupling (squared strength proportional to 1/q^2); alpha = band
nonparabolicity in E(1+alpha E) = hbar^2 k^2/(2m).
Material parameters are rough typical values for lightly doped n-type GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

kB_meV = const.k / const.e * 1e3
phonon_meV = 92.0
T_room, T_hot = 300.0, 450.0
mass_ratio = 0.2
density_cm3 = 1e17
mobility_cm2 = 1000.0
field_kVcm = 1.0
lifetime_ps = 1.0
alpha_per_eV = 0.3


def occupation(energy_meV, temperature):
    return 1.0 / np.expm1(energy_meV / (kB_meV * temperature))


kT = kB_meV * T_room
x = phonon_meV / kT
N = occupation(phonon_meV, T_room)
factor = (N + 1) / N

# Mean occupation from an explicit sum over the oscillator levels.
levels = np.arange(200)
weights = np.exp(-levels * x)
N_sum = np.sum(levels * weights) / np.sum(weights)
assert abs(N_sum / N - 1) < 1e-12
assert abs(factor / np.exp(x) - 1) < 1e-12
assert round(N_sum, 3) == 0.029
assert abs((N_sum + 1) / N_sum - 35) < 0.5

# Oscillator solved on a grid: H = p^2/2 + q^2/2 in oscillator units.
grid = np.linspace(-10, 10, 1001)
h = grid[1] - grid[0]
energies, states = eigh_tridiagonal(
    1 / h**2 + grid**2 / 2, -np.ones(grid.size - 1) / (2 * h**2),
    select="i", select_range=(0, 12))
q_matrix = states.T @ (grid[:, None] * states)
for n in range(5):
    # Grid error is second order in the spacing.
    assert abs(2 * q_matrix[n + 1, n]**2 / (n + 1) - 1) < 1e-3
prob = np.exp(-(energies - energies[0]) * x)
prob /= prob.sum()
emit_grid = sum(2 * prob[n] * q_matrix[n + 1, n]**2 for n in range(12))
absorb_grid = sum(2 * prob[n] * q_matrix[n - 1, n]**2 for n in range(1, 13))
assert abs(emit_grid / (N + 1) - 1) < 1e-3
assert abs(absorb_grid / N - 1) < 1e-3

# Sensitivity of the occupation to the phonon energy.
slope = -N * (N + 1) / kT
step = 0.01
slope_fd = (occupation(phonon_meV + step, T_room)
            - occupation(phonon_meV - step, T_room)) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-5


# Below, electron energies are in units of the phonon energy, and k^2 is
# in units of 2 m E_ph / hbar^2.
def wavenumber(energy, a=0.0):
    return np.sqrt(energy * (1 + a * energy))


def final_state_factor(e_in, e_out, a=0.0):
    k_in, k_out = wavenumber(e_in, a), wavenumber(e_out, a)
    log_term = np.log((k_in + k_out) / abs(k_in - k_out))
    return (1 + 2 * a * e_out) * log_term / (2 * k_in)


def factor_by_angles(e_in, e_out, a=0.0):
    k_in, k_out = wavenumber(e_in, a), wavenumber(e_out, a)
    d = 1e-5
    dk_dE = (wavenumber(e_out + d, a) - wavenumber(e_out - d, a)) / (2 * d)
    angular = quad(lambda c: 1 / (k_in**2 + k_out**2 - 2 * k_in * k_out * c),
                   -1, 1)[0]
    return k_out**2 * dk_dE * angular


a_red = alpha_per_eV * phonon_meV / 1e3
for a in (0.0, a_red):
    for e_in, e_out in ((2, 1), (2, 3), (0.4, 1.4), (1.7, 0.7)):
        assert abs(factor_by_angles(e_in, e_out, a)
                   / final_state_factor(e_in, e_out, a) - 1) < 1e-6

S_ratio = final_state_factor(2, 1) / final_state_factor(2, 3)
rate_ratio = factor * S_ratio
rate_ratio_np = factor * (final_state_factor(2, 1, a_red)
                          / final_state_factor(2, 3, a_red))

# Total events for Maxwellian electrons; the tail beyond 20 is negligible.
absorb_int = quad(lambda e: np.sqrt(e) * np.exp(-x * e)
                  * final_state_factor(e, e + 1), 0, 20,
                  points=[0.1, 1, 3], limit=200)[0]
emit_int = quad(lambda e: np.sqrt(e) * np.exp(-x * e)
                * final_state_factor(e, e - 1), 1, 20,
                points=[1.1, 2, 4], limit=200)[0]
balance = (N_sum + 1) * emit_int / (N_sum * absorb_int)
assert abs(balance - 1) < 1e-5
N_hot = occupation(phonon_meV, T_hot)
balance_hot = (N_hot + 1) * emit_int / (N_hot * absorb_int)
assert balance_hot < 0.5

# Fraction of electrons with enough energy to emit.
fraction = erfc(np.sqrt(x)) + 2 * np.sqrt(x / np.pi) * np.exp(-x)
above = quad(lambda t: np.sqrt(t) * np.exp(-t), x, 60)[0]
total = quad(lambda t: np.sqrt(t) * np.exp(-t), 0, 60)[0]
assert abs(above / total / fraction - 1) < 1e-5

# Hot-phonon estimate: all Joule power goes to optical phonons. The sphere of
# radius q0 only sets a scale for the number of modes that share it; emitted
# phonons also have q above q0.
mass = mass_ratio * const.m_e
phonon_J = phonon_meV * 1e-3 * const.e
q0 = np.sqrt(2 * mass * phonon_J) / const.hbar
mode_density = q0**3 / (6 * np.pi**2)
radius = 20
i = np.arange(-radius, radius + 1)
r2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
box = 2 * np.pi * radius / q0
# A finite box leaves a surface error in the count.
assert abs(np.sum(r2 <= radius**2) / box**3 / mode_density - 1) < 0.02
power = const.e * mobility_cm2 * 1e-4 * (field_kVcm * 1e5)**2
generation = density_cm3 * 1e6 * power / phonon_J
delta_N = generation * lifetime_ps * 1e-12 / mode_density

# Pauli blocking: chemical potential from the full Fermi integral.
Nc = 2 * (mass * const.k * T_room / (2 * np.pi * const.hbar**2))**1.5 / 1e6


def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60)[0]


eta = brentq(lambda y: filling(y) - density_cm3 / Nc, -15, 5)
edge_occ = 1 / (1 + np.exp(-eta))
# The dilute limit omits corrections of relative order density/Nc.
assert abs(edge_occ / (density_cm3 / Nc) - 1) < 0.06
final_occ = 1 / (1 + np.exp(x - eta))

width_meV = const.hbar / (lifetime_ps * 1e-12) / const.e * 1e3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Phonon energy", phonon_meV, "meV")
show("Lattice temperature", T_room, "K")
show("Thermal energy kB T", kT, "meV", ".3f")
show("x = E_ph/(kB T)", x, "", ".4f")
show("exp(x)", np.exp(x), "", ".2f")
show("Occupation N, closed formula", N, "", ".5f")
show("Occupation N, explicit level sum", N_sum, "", ".5f")
show("Emission factor N+1", N + 1, "", ".5f")
show("Ratio (N+1)/N", factor, "", ".2f")
show("N+1 from grid oscillator", emit_grid, "", ".5f")
show("N from grid oscillator", absorb_grid, "", ".5f")
show("Classical estimate kB T/E_ph", 1 / x, "", ".4f")
show("Low-temperature estimate exp(-x)", np.exp(-x), "", ".5f")
show("Slope dN/dE_ph", slope, "per meV", ".6f")
show("Relative slope of N", 100 * slope / N, "% per meV", ".2f")
for energy in (91.0, 93.0):
    n_shift = occupation(energy, T_room)
    show(f"N at {energy:.0f} meV", n_shift, "", ".5f")
    show(f"(N+1)/N at {energy:.0f} meV", (n_shift + 1) / n_shift, "", ".2f")
show("Electron energy for rate comparison", 2 * phonon_meV, "meV")
show("Final-state ratio S_em/S_abs", S_ratio, "", ".4f")
show("One-electron emission/absorption rate ratio", rate_ratio, "", ".2f")
show("Fraction of electrons above E_ph", 100 * fraction, "%", ".2f")
show("Total emission/absorption, equilibrium", balance, "", ".6f")
show("Hot lattice temperature", T_hot, "K")
show("N at hot lattice temperature", N_hot, "", ".4f")
show("(N+1)/N at hot lattice temperature", (N_hot + 1) / N_hot, "", ".2f")
show("Total em./abs., 450 K phonons, 300 K electrons", balance_hot, "", ".3f")
show("Effective mass", mass_ratio, "electron masses")
show("Electron density", density_cm3, "cm^-3", ".2e")
show("Mobility", mobility_cm2, "cm^2/Vs")
show("Field", field_kVcm, "kV/cm")
show("Phonon lifetime", lifetime_ps, "ps")
show("Lifetime width hbar/tau", width_meV, "meV", ".3f")
show("Wavenumber q0", q0 * 1e-9, "nm^-1", ".3f")
show("Mode density inside q0", mode_density / 1e6, "cm^-3", ".3e")
show("Joule power per electron", power / const.e, "eV/s", ".3e")
show("Hot-phonon excess Delta N", delta_N, "", ".2e")
show("Hot-phonon excess relative to N", 100 * delta_N / N, "%", ".2f")
show("Effective density of states Nc", Nc, "cm^-3", ".3e")
show("Electron occupation at band edge", edge_occ, "", ".4f")
show("Electron occupation at 92 meV", final_occ, "", ".5f")
show("Nonparabolicity alpha", alpha_per_eV, "per eV")
show("One-electron rate ratio, nonparabolic", rate_ratio_np, "", ".2f")
show("Change from nonparabolicity",
     100 * (rate_ratio_np / rate_ratio - 1), "%", ".1f")
print("PASS")
```

Printed output:

```
Phonon energy: 92 meV
Lattice temperature: 300 K
Thermal energy kB T: 25.852 meV
x = E_ph/(kB T): 3.5587
exp(x): 35.12
Occupation N, closed formula: 0.02931
Occupation N, explicit level sum: 0.02931
Emission factor N+1: 1.02931
Ratio (N+1)/N: 35.12
N+1 from grid oscillator: 1.02926
N from grid oscillator: 0.02931
Classical estimate kB T/E_ph: 0.2810
Low-temperature estimate exp(-x): 0.02848
Slope dN/dE_ph: -0.001167 per meV
Relative slope of N: -3.98 % per meV
N at 91 meV: 0.03050
(N+1)/N at 91 meV: 33.79
N at 93 meV: 0.02817
(N+1)/N at 93 meV: 36.50
Electron energy for rate comparison: 184 meV
Final-state ratio S_em/S_abs: 0.7689
One-electron emission/absorption rate ratio: 27.00
Fraction of electrons above E_ph: 6.82 %
Total emission/absorption, equilibrium: 1.000000
Hot lattice temperature: 450 K
N at hot lattice temperature: 0.1028
(N+1)/N at hot lattice temperature: 10.72
Total em./abs., 450 K phonons, 300 K electrons: 0.305
Effective mass: 0.2 electron masses
Electron density: 1.00e+17 cm^-3
Mobility: 1000 cm^2/Vs
Field: 1 kV/cm
Phonon lifetime: 1 ps
Lifetime width hbar/tau: 0.658 meV
Wavenumber q0: 0.695 nm^-1
Mode density inside q0: 5.667e+18 cm^-3
Joule power per electron: 1.000e+09 eV/s
Hot-phonon excess Delta N: 1.92e-04
Hot-phonon excess relative to N: 0.65 %
Effective density of states Nc: 2.244e+18 cm^-3
Electron occupation at band edge: 0.0433
Electron occupation at 92 meV: 0.00129
Nonparabolicity alpha: 0.3 per eV
One-electron rate ratio, nonparabolic: 24.59
Change from nonparabolicity: -8.9 %
PASS
```
